# Why longer dosing widens the thickness gap in a saturated deep hole: verification in Python

```python
"""
Result under test: in a closed cylindrical hole whose walls are saturated, weak
first-order precursor decomposition makes the mouth-bottom thickness difference
grow linearly with dose time. For equal film volume per consumed molecule the
bottom/mouth thickness ratio stays at 1/cosh(phi), phi^2 = 3*beta*aspect^2.

Symbols: beta = decomposition probability per wall collision; s0 = sticking
probability on bare sites; theta = coverage; sites = chemisorbed molecules per
area at saturation; flux0 = wall collisions per area and time at mouth density;
volume = film volume per chemisorbed molecule; w = film volume of a decomposed
molecule divided by that of a chemisorbed one. Lengths in nm, times in s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import odeint

# Example parameters: rough process values and round model choices
temperature = 600.0
pressure_torr = 0.1
total_pressure_torr = 1.0
diameter = 200.0
aspect = 100.0
growth = 0.12
density_g_cm3 = 5.0
s0 = 0.01
beta = 1.0e-5
collision_diameter = 0.8
activation_ev = 1.5
temperature_error = 10.0
cycles = 20

mass_y, mass_c, mass_h, mass_o = 88.906, 12.011, 1.008, 15.999
precursor_mass = mass_y + 18 * mass_c + 21 * mass_h
oxide_mass_per_y = mass_y + 1.5 * mass_o
volume = (oxide_mass_per_y * const.atomic_mass
          / (density_g_cm3 * 1000.0) * 1e27)
sites = growth / volume
thermal = const.k * temperature
speed = np.sqrt(8 * thermal / (np.pi * precursor_mass * const.atomic_mass)) * 1e9
gas_density = pressure_torr * const.torr / thermal * 1e-27
flux0 = gas_density * speed / 4


def simulate(times, beta_run=beta, aspect_run=aspect, covered_only=False, rise=0.0):
    """Integrate gas density, coverage and decomposition exposure in time."""
    cells = 100
    step = aspect_run * diameter / cells
    hop = diameter * speed / 3 / step**2
    lap = np.zeros(cells + 1)

    def rates(y, t):
        u, theta = y[0::3], y[1::3]
        lap[1:-1] = u[2:] - 2 * u[1:-1] + u[:-2]
        lap[-1] = 2 * (u[-2] - u[-1])
        active = theta if covered_only else 1.0
        loss = speed / diameter * (s0 * (1 - theta) + beta_run * active)
        dy = np.empty_like(y)
        dy[0::3] = hop * lap - loss * u
        dy[0] = (1 - u[0]) / rise if rise > 0 else 0.0
        dy[1::3] = s0 * flux0 / sites * (1 - theta) * u
        dy[2::3] = active * u
        return dy

    start = np.zeros(3 * (cells + 1))
    start[0] = 0.0 if rise > 0 else 1.0
    y = odeint(rates, start, times, ml=3, mu=3, rtol=1e-8, atol=1e-10,
               mxstep=200000)
    return y[:, 0::3], y[:, 1::3], y[:, 2::3]


phi = np.sqrt(3 * beta) * aspect
ratio_theory = 1 / np.cosh(phi)
mouth_rate = volume * beta * flux0
times = np.linspace(0, 4, 8001)
gas, theta, exposure = simulate(times)
consumed = sites * theta + beta * flux0 * exposure
film = volume * consumed
difference = film[:, 0] - film[:, -1]
doses = [1.0, 2.0, 4.0]
index = [int(np.argmin(abs(times - t))) for t in doses]

# Saturated state: gas profile, accumulated profile, difference and its slope
x = np.linspace(0, 1, gas.shape[1])
shape = np.cosh(phi * (1 - x)) / np.cosh(phi)
assert np.allclose(gas[-1], shape, atol=5e-4)
for t, i in zip(doses, index):
    assert theta[i].min() > 1 - 1e-6
    assert np.allclose(consumed[i], (sites + beta * flux0 * t) * shape, rtol=5e-4)
    formula = (growth + mouth_rate * t) * (1 - ratio_theory)
    assert np.isclose(difference[i], formula, rtol=3e-3)
slope = (difference[index[2]] - difference[index[1]]) / (doses[2] - doses[1])
assert np.isclose(slope, mouth_rate * (1 - ratio_theory), rtol=3e-3)

# With equal film volumes the relative uniformity never falls with dose time
relative = film[100:, -1] / film[100:, 0]
assert np.all(np.diff(relative) > -1e-6)

# Unequal film volumes decide the direction of the relative change
weights = [0.8, 1.0, 1.25]
weighted_ratios = []
for w in weights:
    pair = []
    for t, i in ((doses[0], index[0]), (doses[2], index[2])):
        h = sites * theta[i] + w * beta * flux0 * exposure[i]
        extra = beta * flux0 * t / sites
        expected = 1 - w * (1 + extra) * (1 - ratio_theory) / (1 + w * extra)
        assert np.isclose(h[-1] / h[0], expected, atol=5e-4)
        pair.append(h[-1] / h[0])
    weighted_ratios.append(pair)
assert weighted_ratios[0][1] < weighted_ratios[0][0] - 1e-3
assert abs(weighted_ratios[1][1] - weighted_ratios[1][0]) < 2e-4
assert weighted_ratios[2][1] > weighted_ratios[2][0] + 1e-3

# Bottom saturation and the local minimum of the absolute difference just after it
# (the difference is also small for very short doses, which the search leaves out)


def time_for_bare_fraction(bare):
    stretch = 1 + beta / s0 * np.log(1 / bare)
    return sites / (beta * flux0) * (np.cosh(phi) * stretch - 1)


saturation_time = np.interp(0.999, theta[:, -1], times)
saturation_formula = time_for_bare_fraction(1e-3)
assert np.isclose(saturation_time, saturation_formula, rtol=0.01)
best = 100 + int(np.argmin(difference[100:]))
best_bare = beta / s0 * (np.cosh(phi) - 1)
best_formula = time_for_bare_fraction(best_bare)
assert np.isclose(times[best], best_formula, rtol=0.01)

# Controls: no decomposition; shallow hole; pressure ramp; covered sites only
short = np.array([0.0, 2.0, 4.0])
_, theta_c, exposure_c = simulate(short, beta_run=0.0)
control_difference = growth * (theta_c[-1, 0] - theta_c[-1, -1])
assert abs(control_difference) < 1e-6
lag = exposure_c[-1, 0] - exposure_c[-1, -1]
lag_formula = 1.5 * aspect**2 * sites / flux0
assert np.isclose(lag, lag_formula, rtol=2e-3)

shallow_aspect = 10.0
_, theta_s, exposure_s = simulate(short, aspect_run=shallow_aspect)
film_s = growth * theta_s + mouth_rate * exposure_s
gap_s = film_s[:, 0] - film_s[:, -1]
shallow_slope = (gap_s[2] - gap_s[1]) / 2
shallow_formula = mouth_rate * (1 - 1 / np.cosh(np.sqrt(3 * beta) * shallow_aspect))
assert np.isclose(shallow_slope, shallow_formula, rtol=0.01)

variant_ratios = []
for options in ({"rise": 0.2}, {"covered_only": True}):
    _, theta_v, exposure_v = simulate(short, **options)
    total = sites * theta_v[-1] + beta * flux0 * exposure_v[-1]
    assert np.allclose(total / total[0], shape, atol=5e-4)
    variant_ratios.append(total[-1] / total[0])


def ballistic_bottom_flux():
    """Exchange of diffusely emitted molecules between rings, bottom and mouth."""
    rings = 1000
    width = aspect / rings

    def integral(s):
        return s / (2 * (np.sqrt(s * s + 1) + s))

    edge = integral(width * np.arange(rings + 1))
    to_mouth = np.diff(edge) / width
    to_bottom = to_mouth[::-1]
    kernel = np.empty(rings)
    kernel[0] = 1 - 2 * edge[1] / width
    kernel[1:] = (2 * edge[1:-1] - edge[:-2] - edge[2:]) / width
    order = np.arange(rings)
    exchange = np.zeros((rings + 1, rings + 1))
    exchange[:-1, :-1] = kernel[abs(order[:, None] - order[None, :])]
    exchange[:-1, -1] = to_bottom
    exchange[-1, :-1] = 4 * width * to_bottom
    source = np.append(to_mouth, 1 - 4 * edge[-1])
    assert np.allclose(exchange.sum(axis=1) + source, 1, atol=1e-10)
    flux = np.linalg.solve(np.eye(rings + 1) - (1 - beta) * exchange, source)
    return flux[-2]


ballistic = ballistic_bottom_flux()
assert abs(ballistic - ratio_theory) < 0.01


def narrowed_hole(dose):
    """Repeat cycles while the deposited film reduces the local diameter."""
    cells = 200
    step = aspect * diameter / cells
    total = np.zeros(cells + 1)
    first_ratio = None
    for _ in range(cycles):
        local = diameter - 2 * total
        link = ((local[1:] + local[:-1]) / 2)**3 / step**2
        matrix = np.zeros((cells + 1, cells + 1))
        matrix[0, 0] = 1
        for j in range(1, cells):
            matrix[j, j - 1] = -link[j - 1]
            matrix[j, j + 1] = -link[j]
            matrix[j, j] = link[j - 1] + link[j] + 3 * beta * local[j]
        matrix[-1, -2] = -2 * link[-1]
        matrix[-1, -1] = 2 * link[-1] + 3 * beta * local[-1]
        right = np.zeros(cells + 1)
        right[0] = growth + mouth_rate * dose
        layer = np.linalg.solve(matrix, right)
        if first_ratio is None:
            first_ratio = layer[-1] / layer[0]
        total += layer
    assert np.isclose(first_ratio, ratio_theory, atol=1e-4)
    return total[0], total[-1]


narrow_short = narrowed_hole(doses[0])
narrow_long = narrowed_hole(doses[2])
narrow_ratio_short = narrow_short[1] / narrow_short[0]
narrow_ratio_long = narrow_long[1] / narrow_long[0]
assert narrow_ratio_long < narrow_ratio_short < ratio_theory

# Sizes of other neglected effects
free_path = (thermal / (np.sqrt(2) * np.pi * (collision_diameter * 1e-9)**2
             * total_pressure_torr * const.torr) * 1e9)
knudsen = free_path / diameter
stored = gas_density * diameter / (4 * sites)
assert knudsen > 10 and stored < 1e-3
k_ev = const.k / const.e
hot_factor = np.exp(activation_ev / k_ev
                    * (1 / temperature - 1 / (temperature + temperature_error)))
hot_ratio = 1 / np.cosh(phi * np.sqrt(hot_factor))

print(f"Temperature: {temperature:.0f} K")
print(f"Precursor / total pressure: {pressure_torr:.1f} / {total_pressure_torr:.1f} Torr")
print(f"Hole diameter / depth: {diameter:.0f} / {diameter * aspect:.0f} nm")
print(f"Aspect ratio: {aspect:.0f}")
print(f"Saturated growth per cycle: {growth:.3f} nm")
print(f"Oxide density (rough): {density_g_cm3:.1f} g/cm3")
print(f"Precursor molecular mass: {precursor_mass:.1f} u")
print(f"Film volume per Y atom: {volume:.5f} nm^3")
print(f"Chemisorbed molecules at saturation: {sites:.3f} nm^-2")
print(f"Mean molecular speed: {speed:.4e} nm/s")
print(f"Precursor density at mouth: {gas_density:.4e} nm^-3")
print(f"Wall collision flux at mouth: {flux0:.4e} nm^-2 s^-1")
print(f"Sticking s0 / decomposition beta: {s0:.3f} / {beta:.1e}")
print(f"phi^2 / phi: {phi**2:.4f} / {phi:.4f}")
print(f"Bottom/mouth ratio, formula: {ratio_theory:.4f}")
print(f"Bottom/mouth gas density, simulation: {gas[-1, -1]:.4f}")
print(f"Decomposition growth rate at mouth: {mouth_rate:.5f} nm/s")
print(f"Decomposition growth rate at bottom: {mouth_rate * gas[-1, -1]:.5f} nm/s")
print(f"Growth of difference, simulation: {slope:.6f} nm/s per cycle")
print(f"Growth of difference, formula: {mouth_rate * (1 - ratio_theory):.6f} nm/s per cycle")
print(f"Bottom 99.9% saturated, simulation: {saturation_time:.4f} s")
print(f"Bottom 99.9% saturated, formula: {saturation_formula:.4f} s")
print(f"Dose at local minimum of difference, simulation: {times[best]:.4f} s")
print(f"Dose at local minimum of difference, formula: {best_formula:.4f} s")
print(f"Bare fraction at that dose, formula: {best_bare:.3e}")
print(f"Difference per cycle at local minimum: {difference[best]:.5f} nm")
for t, i in zip(doses, index):
    print(f"Dose {t:.0f} s: mouth {film[i, 0]:.5f}, bottom {film[i, -1]:.5f}, "
          f"difference {difference[i]:.5f} nm; ratio {film[i, -1] / film[i, 0]:.4f}")
for w, pair in zip(weights, weighted_ratios):
    print(f"Volume ratio w={w:.2f}: bottom/mouth at 1 s {pair[0]:.4f}, at 4 s {pair[1]:.4f}")
print(f"No decomposition, difference at 4 s: {abs(control_difference):.1e} nm")
print(f"No decomposition, exposure lag simulated / formula: {lag:.4f} / {lag_formula:.4f} s")
print(f"Aspect {shallow_aspect:.0f}, growth of difference: {shallow_slope:.3e} nm/s per cycle")
print(f"Pressure rise time 0.2 s, bottom/mouth ratio: {variant_ratios[0]:.4f}")
print(f"Decomposition on covered sites only, ratio: {variant_ratios[1]:.4f}")
print(f"Ballistic bottom flux / incoming flux: {ballistic:.4f}")
print(f"Number of cycles: {cycles}")
for t, i in ((doses[0], index[0]), (doses[2], index[2])):
    gap = cycles * difference[i]
    print(f"All cycles, {t:.0f} s, fixed diameter: difference {gap:.3f} nm = {10 * gap:.2f} angstrom")
for t, ends in ((doses[0], narrow_short), (doses[2], narrow_long)):
    print(f"All cycles, {t:.0f} s, narrowing: mouth {ends[0]:.3f}, bottom {ends[1]:.3f} nm; "
          f"ratio {ends[1] / ends[0]:.4f}")
print(f"Collision diameter (rough): {collision_diameter:.1f} nm")
print(f"Mean free path (rough): {free_path:.0f} nm; divided by diameter: {knudsen:.0f}")
print(f"Stored gas / chemisorbed molecules: {stored:.2e}")
print(f"Assumed activation energy: {activation_ev:.1f} eV")
print(f"Hotter by {temperature_error:.0f} K: beta factor {hot_factor:.3f}, ratio {hot_ratio:.4f}")
print("finished without a failed check")
```

Output:

```
Temperature: 600 K
Precursor / total pressure: 0.1 / 1.0 Torr
Hole diameter / depth: 200 / 20000 nm
Aspect ratio: 100
Saturated growth per cycle: 0.120 nm
Oxide density (rough): 5.0 g/cm3
Precursor molecular mass: 326.3 u
Film volume per Y atom: 0.03750 nm^3
Chemisorbed molecules at saturation: 3.200 nm^-2
Mean molecular speed: 1.9732e+11 nm/s
Precursor density at mouth: 1.6094e-06 nm^-3
Wall collision flux at mouth: 7.9393e+04 nm^-2 s^-1
Sticking s0 / decomposition beta: 0.010 / 1.0e-05
phi^2 / phi: 0.3000 / 0.5477
Bottom/mouth ratio, formula: 0.8667
Bottom/mouth gas density, simulation: 0.8667
Decomposition growth rate at mouth: 0.02977 nm/s
Decomposition growth rate at bottom: 0.02580 nm/s
Growth of difference, simulation: 0.003968 nm/s per cycle
Growth of difference, formula: 0.003968 nm/s per cycle
Bottom 99.9% saturated, simulation: 0.6520 s
Bottom 99.9% saturated, formula: 0.6520 s
Dose at local minimum of difference, simulation: 0.6605 s
Dose at local minimum of difference, formula: 0.6607 s
Bare fraction at that dose, formula: 1.538e-04
Difference per cycle at local minimum: 0.01863 nm
Dose 1 s: mouth 0.14977, bottom 0.12981, difference 0.01996 nm; ratio 0.8667
Dose 2 s: mouth 0.17954, bottom 0.15561, difference 0.02393 nm; ratio 0.8667
Dose 4 s: mouth 0.23908, bottom 0.20721, difference 0.03187 nm; ratio 0.8667
Volume ratio w=0.80: bottom/mouth at 1 s 0.8890, at 4 s 0.8816
Volume ratio w=1.00: bottom/mouth at 1 s 0.8667, at 4 s 0.8667
Volume ratio w=1.25: bottom/mouth at 1 s 0.8413, at 4 s 0.8518
No decomposition, difference at 4 s: 3.6e-15 nm
No decomposition, exposure lag simulated / formula: 0.6047 / 0.6046 s
Aspect 10, growth of difference: 4.460e-05 nm/s per cycle
Pressure rise time 0.2 s, bottom/mouth ratio: 0.8667
Decomposition on covered sites only, ratio: 0.8667
Ballistic bottom flux / incoming flux: 0.8629
Number of cycles: 20
All cycles, 1 s, fixed diameter: difference 0.399 nm = 3.99 angstrom
All cycles, 4 s, fixed diameter: difference 0.637 nm = 6.37 angstrom
All cycles, 1 s, narrowing: mouth 2.995, bottom 2.586 nm; ratio 0.8634
All cycles, 4 s, narrowing: mouth 4.782, bottom 4.119 nm; ratio 0.8614
Collision diameter (rough): 0.8 nm
Mean free path (rough): 21852 nm; divided by diameter: 109
Stored gas / chemisorbed molecules: 2.51e-05
Assumed activation energy: 1.5 eV
Hotter by 10 K: beta factor 1.609, ratio 0.7992
finished without a failed check
```
